# How Small the Activation Probability Must Be in Area-Selective Deposition: test program

```python
# Result under test: with N = 1e7 sites per square micrometre and n = 100 cycles,
# the expected number M of nuclei per square micrometre stays below one if and
# only if the uniform activation probability p per site and cycle is below
# p* = 1/(N n) = 1e-9, up to small corrections from depletion and covering.
# Symbols: g = radial growth of a nucleus per cycle, A(m) = sites within g*m,
# S = running sum of A, U = probability that a site is free at a given cycle.
import numpy as np
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
site_density = 10.0                  # sites per nm^2
N = site_density * 1.0e6             # sites per um^2
n = 100                              # cycles
growth_nm = 0.1                      # radial growth, nm per cycle


def balance(probabilities):
    """Activated fraction of sites from an explicit cycle-by-cycle balance."""
    empty, activated = 1.0, 0.0
    for p in probabilities:
        activated += empty * p
        empty -= empty * p
    return activated


def closed_count(p, sites=N, cycles=n):
    return -sites * np.expm1(cycles * np.log1p(-p))


def find_root(function):
    return brentq(function, 1e-13, 1e-7, xtol=1e-25, rtol=1e-14)


def disc_sums(g, cycles):
    """S for cycles 1..cycles+1 on a square lattice; g in lattice spacings."""
    reach = int(g * cycles) + 1
    x = np.arange(-reach, reach + 1)
    d2 = x[:, None]**2 + x[None, :]**2
    A = [np.count_nonzero(d2 <= (g * m)**2) for m in range(1, cycles + 1)]
    return np.concatenate(([0], np.cumsum(A))).astype(float)


def growth_model(p, sites, S):
    """Expected nuclei formed and final covered fraction with growing discs."""
    exponent = S * np.log1p(-p)
    return sites * p * np.exp(exponent[:-1]).sum(), -np.expm1(exponent[-1])


# Threshold for uniform, constant p: balance against closed form
p_simple = 1.0 / (N * n)
p_root = find_root(lambda p: N * balance([p] * n) - 1.0)
p_closed = -np.expm1(np.log1p(-1.0 / N) / n)
assert abs(p_root / p_closed - 1) < 1e-11
depletion_shift = p_root / p_simple - 1
assert abs(depletion_shift / ((1 - 1 / n) / (2 * N)) - 1) < 1e-3
assert N * balance([0.99 * p_root] * n) < 1 < N * balance([1.01 * p_root] * n)

# Inhibitor that degrades: p in cycle k equals a*k
cycle_numbers = np.arange(1, n + 1)
a_root = find_root(lambda a: N * balance(a * cycle_numbers) - 1.0)
a_simple = 2.0 / (N * n * (n + 1))
assert abs(a_root / a_simple - 1) < 1e-6


# Site-by-site simulation without growth
def simulate_sites(p_sites, cycles, runs):
    active = np.zeros((runs, len(p_sites)), dtype=bool)
    for _ in range(cycles):
        active |= rng.random(active.shape) < p_sites
    return active.sum(axis=1)


runs, small_sites, small_cycles = 10000, 400, 10
p_small = 1.0 / (small_sites * small_cycles)
counts = simulate_sites(np.full(small_sites, p_small), small_cycles, runs)
zero_sim = np.mean(counts == 0)
zero_formula = np.exp(-small_sites * small_cycles * p_small)
zero_error = np.sqrt(zero_formula * (1 - zero_formula) / runs)
assert abs(zero_sim - zero_formula) < 5 * zero_error
assert abs(counts.mean() - closed_count(p_small, small_sites, small_cycles)) \
    < 5 * counts.std() / np.sqrt(runs)

# Unequal sites: a few active defects on an inert background
p_mixed = np.full(small_sites, 1e-4)
p_mixed[:4] = 0.3
mixed = simulate_sites(p_mixed, small_cycles, runs)
mixed_formula = (closed_count(0.3, 4, small_cycles)
                 + closed_count(1e-4, small_sites - 4, small_cycles))
assert abs(mixed.mean() - mixed_formula) < 5 * mixed.std() / np.sqrt(runs)
assert mixed.mean() < closed_count(p_mixed.mean(), small_sites, small_cycles)


# Simulation with growing nuclei that cover sites (periodic square lattice)
def is_covered(points, centres, births, cycle, g, L):
    d = np.abs(points[:, None, :] - centres[None, :, :])
    d = np.minimum(d, L - d)
    return ((d**2).sum(axis=2) <= (g * (cycle - births))**2).any(axis=1)


L, g_sim, p_sim, sim_cycles, sim_runs = 200, 0.41, 2e-4, 30, 200
formed, covered = [], []
for _ in range(sim_runs):
    centres, births = np.empty((0, 2)), np.empty(0)
    for k in range(1, sim_cycles + 1):
        tries = np.argwhere(rng.random((L, L)) < p_sim)
        new = tries[~is_covered(tries, centres, births, k, g_sim, L)]
        centres = np.vstack((centres, new))
        births = np.concatenate((births, np.full(len(new), k)))
    formed.append(len(births))
    probes = rng.integers(0, L, size=(300, 2))
    covered.append(is_covered(probes, centres, births, sim_cycles + 1,
                              g_sim, L).mean())
formed_formula, covered_formula = growth_model(
    p_sim, L * L, disc_sums(g_sim, sim_cycles))
formed_error = np.std(formed) / np.sqrt(sim_runs)
covered_error = np.std(covered) / np.sqrt(sim_runs)
assert abs(np.mean(formed) - formed_formula) < 5 * formed_error
assert abs(np.mean(covered) - covered_formula) < 5 * covered_error
no_cover_count = closed_count(p_sim, L * L, sim_cycles)
assert no_cover_count - np.mean(formed) > 20 * formed_error

# Covering correction for the worked example
S = disc_sums(growth_nm * np.sqrt(site_density), n)
p_growth = find_root(lambda p: growth_model(p, N, S)[0] - 1.0)
cover_shift = p_growth / p_simple - 1
cover_estimate = (p_simple * np.pi * site_density * growth_nm**2
                  * n * (n**2 - 1) / 12)
assert abs(cover_shift / cover_estimate - 1) < 0.01
final_cover = growth_model(p_growth, N, S)[1]

# Chance that no nucleus is born inside a given area, and inspection area
# (deposits that grow in across the edge from outside are not counted)
clean_at_threshold = np.exp(N * n * np.log1p(-p_simple))
p_clean99 = -np.expm1(np.log(0.99) / (N * n))
inspection_area = np.log(20.0) / (N * n * p_simple)

# Defects on an inert background
defects, p_defect, p_background = 0.5, 0.1, 1e-10
M_defects = closed_count(p_defect, defects)
M_background = closed_count(p_background, N - defects)
p_mean = (defects * p_defect + (N - defects) * p_background) / N
assert p_mean > p_root and M_defects + M_background < 1

print(f"Site density: {site_density:.0f} sites/nm^2")
print(f"Sites per square micrometre N: {N:.3e}")
print(f"Cycles n: {n}")
print(f"Site-cycles per square micrometre: {N * n:.3e}")
for p in (1e-8, 1e-9, 1e-10):
    print(f"Expected nuclei at p = {p:.0e}: {closed_count(p):.4f} per um^2")
print(f"Threshold 1/(N n): {p_simple:.4e} per site and cycle")
print(f"Threshold from cycle balance: {p_root:.10e} per site and cycle")
print(f"Relative shift by site depletion: {depletion_shift:.3e}")
print(f"Radial growth of nuclei: {growth_nm} nm per cycle")
print(f"Threshold with covering: {p_growth:.7e} per site and cycle")
print(f"Relative shift by covering, lattice: {cover_shift:.3e}")
print(f"Relative shift by covering, estimate: {cover_estimate:.3e}")
print(f"Covered fraction after the last cycle: {final_cover:.3e}")
print(f"Chance of no nucleus born in 1 um^2 at threshold: {clean_at_threshold:.4f}")
print(f"p for 99 % chance of no nucleus born in 1 um^2: {p_clean99:.4e}")
print(f"Nucleus-free area to exclude p* at 95 %: {inspection_area:.3f} um^2")
print(f"Defect density: {defects} per um^2")
print(f"Defect activation probability: {p_defect} per cycle")
print(f"Background activation probability: {p_background:.1e} per cycle")
print(f"Site-averaged probability: {p_mean:.3e} per site and cycle")
print(f"Nuclei from defects: {M_defects:.4f} per um^2")
print(f"Nuclei from background: {M_background:.4f} per um^2")
print(f"Nuclei in total: {M_defects + M_background:.4f} per um^2")
print(f"First-cycle limit, linearly rising p: {a_root:.4e} per site")
print(f"Last-cycle p at that limit: {a_root * n:.4e} per site")
print(f"Simulated clean fraction, mean count one: {zero_sim:.4f}")
print(f"Formula for that clean fraction: {zero_formula:.4f}")
print(f"Unequal sites, simulated nuclei: {mixed.mean():.3f} per run")
print(f"Unequal sites, formula: {mixed_formula:.3f} per run")
print(f"Growing nuclei, simulated count: {np.mean(formed):.2f} per run")
print(f"Standard error of that count: {formed_error:.2f} per run")
print(f"Growing nuclei, formula: {formed_formula:.2f} per run")
print(f"Same case without covering: {no_cover_count:.2f} per run")
print(f"Simulated covered fraction: {np.mean(covered):.4f}")
print(f"Standard error of that fraction: {covered_error:.4f}")
print(f"Formula for covered fraction: {covered_formula:.4f}")
print("all tests passed")
```

Printed output:

```
Site density: 10 sites/nm^2
Sites per square micrometre N: 1.000e+07
Cycles n: 100
Site-cycles per square micrometre: 1.000e+09
Expected nuclei at p = 1e-08: 10.0000 per um^2
Expected nuclei at p = 1e-09: 1.0000 per um^2
Expected nuclei at p = 1e-10: 0.1000 per um^2
Threshold 1/(N n): 1.0000e-09 per site and cycle
Threshold from cycle balance: 1.0000000495e-09 per site and cycle
Relative shift by site depletion: 4.950e-08
Radial growth of nuclei: 0.1 nm per cycle
Threshold with covering: 1.0000261e-09 per site and cycle
Relative shift by covering, lattice: 2.609e-05
Relative shift by covering, estimate: 2.618e-05
Covered fraction after the last cycle: 1.061e-04
Chance of no nucleus born in 1 um^2 at threshold: 0.3679
p for 99 % chance of no nucleus born in 1 um^2: 1.0050e-11
Nucleus-free area to exclude p* at 95 %: 2.996 um^2
Defect density: 0.5 per um^2
Defect activation probability: 0.1 per cycle
Background activation probability: 1.0e-10 per cycle
Site-averaged probability: 5.100e-09 per site and cycle
Nuclei from defects: 0.5000 per um^2
Nuclei from background: 0.1000 per um^2
Nuclei in total: 0.6000 per um^2
First-cycle limit, linearly rising p: 1.9802e-11 per site
Last-cycle p at that limit: 1.9802e-09 per site
Simulated clean fraction, mean count one: 0.3665
Formula for that clean fraction: 0.3679
Unequal sites, simulated nuclei: 4.286 per run
Unequal sites, formula: 4.283 per run
Growing nuclei, simulated count: 195.84 per run
Standard error of that count: 0.91 per run
Growing nuclei, formula: 195.61 per run
Same case without covering: 239.31 per run
Simulated covered fraction: 0.6308
Standard error of that fraction: 0.0031
Formula for covered fraction: 0.6314
all tests passed
```
